# The Lorentzian noise spectrum of one trap with unequal capture and emission times

An electron trap in the gate dielectric of an n-channel transistor has two states, empty and filled. The drain current is $I_0$ while the trap is empty and $I_0-\Delta I$ while it is filled, so it jumps between two levels: random telegraph noise. Each empty dwell is drawn independently from an exponential law with mean $\tau_c$, the capture time. Each filled dwell is drawn in the same way with mean $\tau_e$, the emission time. The two means may differ. Gate bias and temperature are constant, the jumps are instantaneous, and the trap has been running long enough to be stationary.

The problem is to find the power spectrum of the current, to read the trap's properties from it, and to apply it to a small transistor with a SiO$_2$/HfO$_2$ gate stack.

## (a) From dwell times to a rate equation

**Find the probability $P(t)$ that the trap is filled at time $t$, given its value at $t=0$.**

An exponential dwell of mean $\tau$ has probability density $e^{-t/\tau}/\tau$. The probability that it lasts longer than $t$ is

$$\int_t^\infty \frac{e^{-s/\tau}}{\tau}\,ds=e^{-t/\tau}.$$

Given that the dwell has already lasted a time $t$, the probability that it ends in the next $dt$ is

$$\frac{(e^{-t/\tau}/\tau)\,dt}{e^{-t/\tau}}=\frac{dt}{\tau}.$$

The age $t$ has cancelled. The present state therefore fixes the probabilities of all later events, and no record of earlier jumps is needed.

The trap is filled at $t+dt$ if it was filled and did not emit, or was empty and captured. Two jumps within $dt$ have a probability of order $dt^2$, so

$$P(t+dt)=P(t)\left(1-\frac{dt}{\tau_e}\right)+[1-P(t)]\frac{dt}{\tau_c}+O(dt^2).$$

Subtracting $P(t)$, dividing by $dt$ and letting $dt\to0$ gives

$$\frac{dP}{dt}=\frac{1-P}{\tau_c}-\frac{P}{\tau_e}=\frac1{\tau_c}-\frac{P}{\tau_0},\qquad \frac1{\tau_0}=\frac1{\tau_c}+\frac1{\tau_e}.$$

Setting the derivative to zero gives the stationary filled probability

$$p=\frac{\tau_0}{\tau_c}=\frac{\tau_e}{\tau_c+\tau_e}.$$

The difference $P-p$ obeys $d(P-p)/dt=-(P-p)/\tau_0$, hence

$$P(t)=p+[P(0)-p]\,e^{-t/\tau_0}.$$

The rates add because both kinds of jump help to erase the memory of the initial state. The relaxation time $\tau_0$ is thus shorter than either mean dwell.

## (b) The memory of the current

**Find the autocovariance of the current.**

Let $n(t)$ be 1 when the trap is filled and 0 when it is empty. Then $I=I_0-\Delta I\,n$, the mean current is $I_0-\Delta I\,p$, and the fluctuation is $\delta I=-\Delta I\,(n-p)$. The minus sign disappears in a product of two fluctuations. For $t\ge0$,

$$C(t)=\langle\delta I(0)\,\delta I(t)\rangle=\Delta I^2\left[\langle n(0)n(t)\rangle-p^2\right].$$

The product $n(0)n(t)$ is 1 if the trap is filled at both times and 0 otherwise. Its mean is the probability $p$ of being filled at the start, times the solution of (a) with $P(0)=1$:

$$\langle n(0)n(t)\rangle=p\left[p+(1-p)e^{-t/\tau_0}\right].$$

The terms $p^2$ cancel. In a stationary process the covariance depends on the time difference and is even in it, so

$$C(t)=\Delta I^2\,p(1-p)\,e^{-|t|/\tau_0}.$$

The prefactor is the variance of the current. From $p$ and $1-p=\tau_c/(\tau_c+\tau_e)$,

$$p(1-p)=\frac{\tau_c\tau_e}{(\tau_c+\tau_e)^2}=\frac{\tau_0}{\tau_c+\tau_e},$$

because $\tau_0=\tau_c\tau_e/(\tau_c+\tau_e)$.

## (c) The power spectrum

**Define the spectrum from records of finite length $T_r$, and evaluate it for long records.**

With $\omega=2\pi f$, the one-sided spectral density for $f>0$ is the limit $T_r\to\infty$ of

$$S_{T_r}(f)=\frac{2}{T_r}\left\langle\left|\int_0^{T_r}\delta I(t)\,e^{-i\omega t}dt\right|^2\right\rangle.$$

The factor 2 assigns the power at $-f$ to $f$, so that the integral over positive frequencies is the variance; part (d) confirms this. Since $\delta I$ has zero mean, there is no line at $f=0$. The full current $I$ would add one there, from its mean.

Written as a double integral, the squared modulus has the average

$$\int_0^{T_r}\!\!\int_0^{T_r}C(t-t')\,e^{-i\omega(t-t')}\,dt\,dt'.$$

The integrand depends only on $u=t-t'$. For a given $u$, the time $t'$ can range over an interval of length $T_r-|u|$. Since $C$ is even, the sine part vanishes and the two signs of $u$ contribute equally:

$$S_{T_r}(f)=4\int_0^{T_r}\left(1-\frac{u}{T_r}\right)C(u)\cos\omega u\,du.$$

As $T_r$ grows, the term in $u/T_r$ vanishes, because $uC(u)$ has a finite integral. What remains is

$$S(f)=4\int_0^\infty C(u)\cos\omega u\,du.$$

Write $a=1/\tau_0$. The integral needed is

$$\int_0^\infty e^{-au}\cos\omega u\,du=\mathrm{Re}\,\frac{1}{a+i\omega}=\frac{a}{a^2+\omega^2}.$$

From (b), $p(1-p)\,a=1/(\tau_c+\tau_e)$. Therefore

$$\boxed{S(f)=\frac{4\,\Delta I^2}{(\tau_c+\tau_e)\left[\left(\dfrac1{\tau_c}+\dfrac1{\tau_e}\right)^2+(2\pi f)^2\right]}}$$

Multiplying numerator and denominator by $\tau_0^2$ gives the equivalent form

$$S(f)=\frac{4\,\Delta I^2\,p(1-p)\,\tau_0}{1+(2\pi f\tau_0)^2}.$$

This is a Lorentzian centred on zero frequency. Unequal times change its height and width but not its shape, because the covariance still decays with a single rate.

The error of a finite record follows from the dropped term. Since $\int_0^\infty u\,e^{-au}\cos\omega u\,du=\mathrm{Re}\,(a+i\omega)^{-2}=(a^2-\omega^2)/(a^2+\omega^2)^2$, the correction relative to $S(f)$ is

$$-\frac{\tau_0}{T_r}\,\frac{a^2-\omega^2}{a^2+\omega^2},$$

apart from terms of order $e^{-T_r/\tau_0}$. Its size is at most $\tau_0/T_r$.

## (d) Reading the spectrum

**Find the corner, the area and the limits of $S(f)$. Can the spectrum tell $\tau_c$ from $\tau_e$?**

The spectrum falls to half its plateau where $2\pi f\tau_0=1$, at the corner frequency

$$f_c=\frac1{2\pi\tau_0}.$$

The product $fS(f)$ is proportional to $x/(1+x^2)$ with $x=f/f_c$. Its derivative, $(1-x^2)/(1+x^2)^2$, vanishes at $x=1$. A plot of $fS$ therefore peaks at the corner.

For the area, $\int_0^\infty df/[1+(f/f_c)^2]=\pi f_c/2=1/(4\tau_0)$. Multiplying by the plateau gives $\Delta I^2p(1-p)$, the variance, as the one-sided convention requires.

Far below the corner,

$$S(0^+)=\frac{4\,\Delta I^2\tau_c^2\tau_e^2}{(\tau_c+\tau_e)^3}.$$

For equal times $\tau$ this is $\Delta I^2\tau/2$. For $\tau_e\ll\tau_c$ it tends to $4\Delta I^2\tau_e^2/\tau_c$. The current then consists of rare pulses arriving at a rate $1/\tau_c$. A pulse of width $w$ has the low-frequency Fourier integral $\Delta I\,w$ in magnitude, and $\langle w^2\rangle=2\tau_e^2$ for an exponential width. Independent pulses thus give $2\,(1/\tau_c)\,\Delta I^2\,(2\tau_e^2)$, the same value.

Far above the corner,

$$S(f)\to\frac{4\,\Delta I^2}{(\tau_c+\tau_e)(2\pi f)^2}.$$

This tail counts jumps. There are two per cycle, or $2/(\tau_c+\tau_e)$ per unit time, and each contributes $\Delta I/\omega$ in magnitude to the Fourier integral. When the dwells span many periods, their spread randomises the phases between jumps and the squares add: $2\cdot[2/(\tau_c+\tau_e)]\cdot\Delta I^2/\omega^2$.

Exchanging $\tau_c$ and $\tau_e$ leaves $S(f)$ unchanged, so the spectrum cannot say which time is which. If $\Delta I$ is known from the time trace, the two values can still be found. The corner gives $\tau_0$ and the plateau gives the sum

$$s=\tau_c+\tau_e=\frac{4\,\Delta I^2\tau_0^2}{S(0^+)}.$$

Since $\tau_c\tau_e=s\tau_0$, the two times are the roots of $\tau^2-s\tau+s\tau_0=0$:

$$\tau=\tfrac12\left(s\pm\sqrt{s^2-4s\tau_0}\right).$$

The time trace settles the assignment: the mean dwell at the lower current is $\tau_e$.

## (e) The trap level

**Relate $\tau_c/\tau_e$ to the trap level $E_T$ and the channel's Fermi level $E_F$.**

Assume that the trap exchanges electrons with the channel alone, that the channel is in local equilibrium, and that the empty trap has one state. The trapped electron can have either spin. Relative to the empty state, each filled state has the equilibrium weight $e^{-(E_T-E_F)/kT}$, so

$$\frac{p}{1-p}=2\,e^{-(E_T-E_F)/kT}.$$

By (a), the left side is $\tau_e/\tau_c$. Hence

$$\frac{\tau_c}{\tau_e}=\frac12\,e^{(E_T-E_F)/kT},\qquad E_T-E_F=kT\ln\frac{2\tau_c}{\tau_e}.$$

Two filled states do not spoil the two-level model. Capture into them at equal rates has a single total rate, and both emit at the same rate, so both dwell laws remain exponential.

## (f) A small transistor

**Evaluate the spectrum for the following device at 300 K.** The stack has 0.8 nm of SiO$_2$ (relative permittivity 3.9) on the channel and 2.0 nm of HfO$_2$ (relative permittivity 20) above it. The channel has $W=80$ nm, $L=40$ nm and mobility $\mu=150$ cm$^2$/Vs. The gate overdrive is $V_{ov}=0.30$ V and the drain bias $V_D=0.05$ V. The trap lies 0.3 nm inside the HfO$_2$, with $\tau_c=20$ ms and $\tau_e=5$ ms.

First find the threshold shift. Spread the trapped charge $-q$ over the area $WL$, and ask what extra gate voltage keeps the channel charge unchanged. By Gauss's law the field between channel and trap is then unchanged. Between trap and gate, a distance $d=1.7$ nm, the displacement changes by $q/(WL)$. The extra voltage is

$$\Delta V_{th}=\frac{q\,d}{\varepsilon_{\rm HfO_2}WL}=0.481\ \text{mV}.$$

The current follows from the gradual-channel model. The local overdrive is $V_{ov}-V$ at channel potential $V$, so

$$I_D=\mu C_{ox}\frac WL\int_0^{V_D}(V_{ov}-V)\,dV=\mu C_{ox}\frac WL V_D\left(V_{ov}-\frac{V_D}{2}\right).$$

With the stack capacitance $C_{ox}=2.90$ µF/cm$^2$, the transconductance is $g_m=\partial I_D/\partial V_{ov}=\mu C_{ox}(W/L)V_D=43.5$ µS. The current is $43.5\times0.275\approx12.0$ µA. The step is

$$\Delta I=g_m\Delta V_{th}=43.53\ \text{µS}\times0.4807\ \text{mV}\approx20.9\ \text{nA},$$

or 0.175 percent of the current.

The trap quantities are

$$p=\frac{5}{25}=0.20,\qquad \tau_0=\frac{20\times5}{25}=4.0\ \text{ms},\qquad f_c=\frac{1}{2\pi\times4.0\ \text{ms}}=39.8\ \text{Hz}.$$

The plateau is

$$S(0^+)=4\,(20.9\ \text{nA})^2(0.20)(0.80)(4.0\ \text{ms})\approx1.12\times10^{-18}\ \text{A}^2/\text{Hz},$$

or 1.12 nA$^2$/Hz. The rms noise is $20.9\sqrt{0.16}\approx8.4$ nA. If the trap exchanges electrons with the channel alone, (e) puts its level $25.85\ln8\approx53.8$ meV above the Fermi level. Of this, 17.9 meV comes from the spin factor. That condition is doubtful in this stack. With typical barriers and tunnelling masses (3.1 eV and about $0.45\,m_0$ in SiO$_2$, 1.5 eV and about $0.2\,m_0$ in HfO$_2$), the 1.7 nm of HfO$_2$ toward the gate is more transparent than the 0.8 nm of SiO$_2$ plus 0.3 nm of HfO$_2$ toward the channel. Exchange with the gate adds to the rates and leaves the spectrum Lorentzian, but $\tau_c/\tau_e$ then no longer gives $E_T-E_F$. The temperature and gate-bias estimates in (g) carry the same condition.

A direct test used 20,000 random records of 2.0 s each, built from exponential dwells with these two means. Their Fourier integrals gave $1.047\times10^{-18}$ A$^2$/Hz at 10 Hz, where the formula gives $1.054\times10^{-18}$. At 400 Hz the values were $1.095\times10^{-20}$ and $1.098\times10^{-20}$ A$^2$/Hz. The finite-record correction is at most $4\ \text{ms}/2\ \text{s}=0.2$ percent of $S$; the rest is sampling scatter. The numerical output lists two further frequencies.

## (g) Where the model gives way

**Estimate how the main omissions would change these numbers.**

*The dwell law.* Suppose capture needs two successive steps, each exponential with mean $\tau_c/2$. The mean capture time is unchanged, but the empty dwell is no longer exponential. The computed spectrum, divided by the Lorentzian with the same means, is 0.750 far below $f_c$, 1.138 at $f_c$ and 1.000 at $100f_c$. The filled fraction depends only on the mean dwells, so the variance and hence the area are unchanged. A lower plateau must be balanced by an excess elsewhere, which here includes the corner. The tail agrees because the number of jumps per second is the same.

*Other traps.* Let traps have a uniform density $N_t$ per volume and energy, the same step $\Delta I$, and relaxation times $\tau\propto e^{x/\lambda}$ at depth $x$, independent of energy and covering a wide range around $1/\omega$. Then $dx=\lambda\,d\tau/\tau$, and the average over many devices is

$$S_b=4\,\Delta I^2N_tWL\lambda\int p(1-p)\,dE\int_0^\infty\frac{d\tau}{1+\omega^2\tau^2}.$$

The occupation in (e) obeys $p(1-p)=-kT\,dp/dE$, so the energy integral is $kT$. The time integral is $\pi/(2\omega)=1/(4f)$. Thus

$$S_b=\frac{\Delta I^2N_tkT\lambda WL}{f}.$$

For $N_t=10^{18}$ cm$^{-3}$eV$^{-1}$ and $\lambda=0.1$ nm, both rough, this is 0.16 of the single-trap spectrum at $f_c$, and it exceeds the single-trap spectrum above about 490 Hz and, if the $1/f$ law extends that low, below about 3 Hz, where it would hide the plateau. These figures are rough, because a trap nearer the gate gives a smaller step and may exchange electrons with the gate instead of the channel. Depth alone also cannot be relied on to supply the assumed range of times. No trap in this 2.8 nm stack is more than 1.4 nm from an electrode, so with an attempt time near $10^{-10}$ s the longest tunnelling time is of order $10^{-10}e^{14}\approx10^{-4}$ s, shorter than $\tau_0$. Millisecond times then need thermal barriers as well, and $\lambda$ is only an effective parameter. The result is also an ensemble mean; one small device may have no other active trap near this frequency.

*Temperature of use.* Take a rough emission barrier of 0.50 eV, and hold the prefactors and $E_T-E_F$ fixed. Detailed balance then requires a capture barrier higher by $E_T-E_F$. At 85 °C the times fall to $\tau_c=0.62$ ms and $\tau_e=0.22$ ms, and the corner moves to about 990 Hz, 25 times higher.

*Gate bias.* With the channel potential held fixed, the trap sees the fraction of a gate-voltage change that drops between channel and trap. Expressed as equivalent SiO$_2$ thickness, this is

$$\frac{0.8+0.3\times3.9/20}{0.8+2.0\times3.9/20}=0.721.$$

A rise of 10 mV lowers the trap level by 7.2 meV relative to the Fermi level. The ratio $\tau_c/\tau_e$ changes from 4.00 to $4.00\,e^{-7.2/25.85}\approx3.03$. A slow drift of this size during a measurement would already violate stationarity.

*Other noise and the field.* Channel thermal noise, $4kTI_D/V_D$ at small drain bias, is about $4\times10^{-24}$ A$^2$/Hz and equals the trap noise near 21 kHz. Above that frequency thermal noise hides the Lorentzian tail even in a device with no other active traps. Gate leakage of 1 A/cm$^2$ would add shot noise of about $10^{-29}$ A$^2$/Hz, which is negligible here. The inversion charge produces a field of 2.5 MV/cm in the SiO$_2$, well below a breakdown field of roughly 10 MV/cm; depletion charge would add to it.

*Comparison with real devices.* The layer thicknesses, permittivities and mobility are rough typical values for a small planar transistor with a hafnium-based gate stack. The two times were chosen for the example; real traps span many decades. One assumption that directly affects the height of the spectrum is the uniform charge sheet. In a real channel, random dopants and other disorder make the current uneven, and a trapped charge above a narrow current path can block more than its average share. It can also scatter carriers. If these effects made $\Delta I$ three times larger at fixed $\tau_c$ and $\tau_e$, the plateau would rise ninefold, to about $10^{-17}$ A$^2$/Hz, while the corner would stay at 39.8 Hz.

The model also places the channel charge exactly at the oxide surface. In silicon this charge lies about 1 nm deep, and its density of states is finite. With so thin a gate stack, both effects together lower the gate capacitance by roughly 30 percent. The transconductance and $\Delta I$ fall in about the same proportion, and the plateau drops to about half. The share of a gate-voltage change that drops between trap and gate also falls, from $1-0.721=0.279$ to about $0.7\times0.279\approx0.20$. A rise of 10 mV then lowers the trap level by about 8 meV relative to the Fermi level, instead of 7.2 meV. Finally, $V_D$ here is the voltage along the channel itself; in a real device, contact resistance takes part of the applied drain bias.

## Table of computed values

```
Temperature: 300 K; kT = 25.85 meV
Channel width, length: 80, 40 nm
SiO2, HfO2 thickness: 0.8, 2.0 nm
Relative permittivity SiO2, HfO2: 3.9, 20.0
Trap depth inside HfO2: 0.3 nm
Trap distance to gate: 1.7 nm
Equivalent oxide thickness: 1.190 nm
Stack capacitance: 2.902 uF/cm2
Mobility: 150 cm2/Vs
Gate overdrive, drain bias: 0.30, 0.05 V
Drain current: 11.97 uA
Transconductance: 43.53 uS
Threshold step: 0.4807 mV
Current step dI: 20.92 nA
Relative current step: 0.175 percent
Capture time, emission time: 20.0, 5.0 ms
Filled probability p: 0.200
Relaxation time t0: 4.000 ms
Corner frequency fc: 39.79 Hz
Plateau S(0+): 1.1205e-18 A2/Hz = 1.1205 nA2/Hz
S(fc): 5.6026e-19 A2/Hz
Variance: 7.0032e-17 A2
RMS current noise: 8.369 nA
Random records: 20000 of 2.0 s each
Filled fraction in records: 0.1999
S at 10 Hz, formula | records: 1.054e-18 | 1.047e-18 A2/Hz
S at 40 Hz, formula | records: 5.573e-19 | 5.561e-19 A2/Hz
S at 120 Hz, formula | records: 1.110e-19 | 1.117e-19 A2/Hz
S at 400 Hz, formula | records: 1.098e-20 | 1.095e-20 A2/Hz
Trap level above Fermi level: 53.8 meV
Spin part of that energy, kT ln 2: 17.9 meV
NEGLECTED EFFECTS (rough inputs)
Amplitude factor 3: S grows 9 times
Two-step capture / Lorentzian, f << fc: 0.750
Two-step capture / Lorentzian, f = fc: 1.138
Two-step capture / Lorentzian, f = 100 fc: 1.0001
Other traps, density: 1e+18 per cm3 eV
Other traps, tunnel decay length: 0.1 nm
Mean 1/f background / S at fc: 0.162
Emission barrier: 0.50 eV; hot T: 358.15 K
Hot capture, emission time: 0.617, 0.216 ms
Hot corner frequency: 993 Hz (25.0 times fc)
Trap lever arm: 0.721
tc/te before, after +10 mV gate drift: 4.00, 3.03
Channel thermal noise: 3.97e-24 A2/Hz
Trap noise meets thermal noise at: 21.1 kHz
Gate leakage at 1 A/cm2: 32.0 pA
Leakage shot noise: 1.03e-29 A2/Hz
SiO2 field from inversion charge: 2.52 MV/cm
```
